**Energy-dependent Judd-Ofelt line strength and the negative fitted $\Omega_2$ of a Pr³⁺ model**

For $4f^2$ levels $a,b$ and a $4f5d$ configuration collapsed at $E_d$, the forced electric-dipole strength is $S=\sum_{\lambda=1}^6W_\lambda[1/\Delta_a+(-1)^\lambda/\Delta_b]^2|\langle b\|U^\lambda\|a\rangle|^2$, where $\Delta_a=E_d-E_a$, $U^\lambda$ is the unit tensor, and $W_\lambda\ge0$ is fixed by $R=\langle4f|r|5d\rangle$, the odd field parameters $B_{tp}$ and $6j$ symbols; a common denominator $\Delta$ gives $\Omega_\lambda=4W_\lambda/\Delta^2$ for even $\lambda$. The program asserts this formula against an explicit sum over the 140 states of $4f5d$ for all level pairs with a random complex field, and asserts that sum against a $231\times231$ diagonalization with quadratic convergence in the field scale, for a collapsed and a structured configuration. It also asserts the term energies, the unit tensors, the series of the even and odd factors, the first-order effect of the $4f5d$ structure against a finite difference, and exact recovery of $\Omega_\lambda$ from common-denominator data. For rough Pr³⁺ parameters, a $D_{3h}$ field and $\Delta=6\times10^4$ cm⁻¹ it asserts that the standard ten-band fit gives $\Omega_2<0$, while the infrared-only fit, the linear correction about $E_0=10^4$ cm⁻¹ and the free-$\Delta$ fit give $\Omega_2>0$. The output shows $\Omega_2=-0.51$ against a true $0.42$ (in $10^{-20}$ cm²), almost no change when ³P₂ is dropped, and a sign change at $\Delta\approx9.7\times10^4$ cm⁻¹. With a structured $4f5d$ configuration the standard fit gives $-0.64$ and the energy-dependent factor gives $0.38$.

## Numerical check

```python
# Result under test. Forced electric-dipole line strength between 4f^2 levels a, b, with
# 4f5d collapsed at Ed, Da = Ed-Ea, Db = Ed-Eb, odd field V = sum B_tp C^t_p, R = <4f|r|5d>:
#   S = sum_{k=1..6} W_k [1/Da + (-1)^k/Db]^2 |<b||U^k||a>|^2
#   W_k = R^2 (2k+1) sum_t {1 t k;3 3 2}^2 <3||C1||2>^2 <2||Ct||3>^2 sum_p |B_tp|^2/(2t+1)
# Common denominator D: Omega_k = 4 W_k/D^2, even k only (Judd-Ofelt). A standard fit to
# data with level-dependent denominators is biased and can give Omega_2 < 0.
# Energies in cm^-1; S and Omega in 1e-20 cm^2.
import numpy as np, sympy as sy
from math import factorial, pi, sqrt
from scipy.special import lpmv
from scipy.optimize import linear_sum_assignment, brentq, minimize_scalar
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j, wigner_6j

a0sq = (physical_constants['Bohr radius'][0]*100)**2/1e-20
Fff = {2: 6.9e4, 4: 5.0e4, 6: 3.3e4}; zf = 750.0          # rough sizes for Pr3+
Ffd = {2: 2.3e4, 4: 1.1e4}; Gfd = {1: 1.0e4, 3: 8e3, 5: 6e3}; zd = 1.0e3
R, B33, B53, DELTA = 0.9, 3000.0, 3000.0, 6.0e4            # chosen model values

orbs = [(3, m) for m in range(-3, 4)] + [(2, m) for m in range(-2, 3)]
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):
    if m < 0: return (-1)**(-m)*theta(l, -m)
    return sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m))*lpmv(m, l, xg)
def cquad(k, q):   # <l m|C^k_q|l' m'> by quadrature
    M = np.zeros((12, 12))
    for i, (l, m) in enumerate(orbs):
        for j, (l2, m2) in enumerate(orbs):
            if m == q+m2:
                M[i, j] = 2*pi*sqrt(4*pi/(2*k+1))*np.sum(wg*theta(l, m)*theta(k, q)*theta(l2, m2))
    return np.kron(M, np.eye(2))
C = {(k, q): cquad(k, q) for k in range(1, 7) for q in range(-k, k+1)}
Pf = np.diag([1.]*14+[0.]*10); Pd = np.eye(24)-Pf
pairs = [(i, j) for i in range(14) for j in range(i+1, 14)] + \
        [(i, j) for i in range(14) for j in range(14, 24)]
A = np.zeros((576, 231))
for n, (i, j) in enumerate(pairs):
    A[24*i+j, n] = 1/sqrt(2); A[24*j+i, n] = -1/sqrt(2)
f, d = slice(0, 91), slice(91, 231)
one = lambda O: A.T@(np.kron(O, np.eye(24))+np.kron(np.eye(24), O))@A
def two(k, P1, P2, P3, P4):
    return A.T@sum((-1)**abs(q)*np.kron(P1@C[k, -q]@P2, P3@C[k, q]@P4) for q in range(-k, k+1))@A
lz = np.diag([float(m) for l, m in orbs]); lp = np.zeros((12, 12))
for j, (l, m) in enumerate(orbs):
    if m < l: lp[j+1, j] = sqrt(l*(l+1)-m*(m+1))
sz = np.diag([.5, -.5]); sp = np.array([[0, 1.], [0, 0]])
ls = np.kron(lz, sz)+0.5*(np.kron(lp, sp.T)+np.kron(lp.T, sp))
Hc = sum(F*two(k, Pf, Pf, Pf, Pf) for k, F in Fff.items())[f, f]
Hso = one(ls@(zf*Pf+zd*Pd))
Hp = Hso + sum(F*(two(k, Pf, Pf, Pd, Pd)+two(k, Pd, Pd, Pf, Pf)) for k, F in Ffd.items()) \
         + sum(G*(two(k, Pf, Pd, Pd, Pf)+two(k, Pd, Pf, Pf, Pd)) for k, G in Gfd.items())
Hp = Hp[d, d]; Hp = Hp-np.trace(Hp)/140*np.eye(140)        # 4f5d structure about barycentre
red = lambda l, k, l2: (-1)**l*sy.sqrt((2*l+1)*(2*l2+1))*wigner_3j(l, k, l2, 0, 0, 0)
terms = []
for L in range(7):
    e = sum(F*float((-1)**L*wigner_6j(L, 3, 3, k, 3, 3)*red(3, k, 3)**2) for k, F in Fff.items())
    terms += [e]*((2*L+1)*(3 if L % 2 else 1))
assert np.allclose(np.sort(terms), np.linalg.eigvalsh(Hc), atol=1e-6)

Hf = Hc+Hso[f, f]; ev, vec = np.linalg.eigh(Hf); Hf = Hf-ev[0]*np.eye(91); ev = ev-ev[0]
groups = np.split(np.arange(91), np.where(np.diff(ev) > 1e-4)[0]+1); assert len(groups) == 13
sq = lambda z, p: z@z+0.5*(p@p.T+p.T@p)
Lz, Lp = one(np.kron(lz, np.eye(2)))[f, f], one(np.kron(lp, np.eye(2)))[f, f]
Sz, Sp = one(np.kron(np.eye(12), sz))[f, f], one(np.kron(np.eye(12), sp))[f, f]
le, lv = np.linalg.eigh(sq(Lz, Lp)); idx = {}
for J in range(7):
    gs = [g for g in groups if len(g) == 2*J+1]
    Ls = [L for L in range(7) if (abs(L-J) <= 1 if L % 2 else L == J)]
    w = np.array([[np.sum((lv[:, abs(le-L*(L+1)) < 1e-6].T@vec[:, g])**2) for L in Ls] for g in gs])
    for r, c in zip(*linear_sum_assignment(-w)):
        g = gs[r]; idx[('3' if Ls[c] % 2 else '1')+'SPDFGHI'[Ls[c]]+str(J)] = g
        assert np.allclose(vec[:, g].T@sq(Lz+Sz, Lp+Sp)@vec[:, g], J*(J+1)*np.eye(2*J+1), atol=1e-7)
E = {n: ev[g].mean() for n, g in idx.items()}; X = {n: vec[:, g] for n, g in idx.items()}
assert len(idx) == 13 and abs(E['3H4']) < 1e-6

def unit(k, q):
    M = np.zeros((12, 12))
    for m in range(-3, 4):
        if abs(m-q) <= 3: M[m+3, m-q+3] = (-1)**(3-m)*float(wigner_3j(3, k, 3, -m, q, m-q))
    return np.kron(M, np.eye(2))
u1 = {(k, q): unit(k, q) for k in range(1, 7) for q in range(-k, k+1)}
assert np.allclose(sqrt(84)*u1[1, 0], np.kron(lz, np.eye(2))@Pf)
for k in (2, 4, 6):
    for q in range(-k, k+1): assert np.allclose(float(red(3, k, 3))*u1[k, q], Pf@C[k, q]@Pf)
Uop = {key: one(M)[f, f] for key, M in u1.items()}
Usq = lambda k, a, b: sum(np.sum((X[b].T@Uop[k, q]@X[a])**2) for q in range(-k, k+1))
D = [R*sqrt(a0sq)*one(C[1, q]) for q in (-1, 0, 1)]
field = lambda B: one(sum(v*C[key] for key, v in B.items()))
coef = lambda t, k: (2*k+1)*(wigner_6j(1, t, k, 3, 3, 2)*red(3, 1, 2)*red(2, t, 3))**2/(2*t+1)
def Wk(B):
    return {k: R*R*a0sq*sum(float(coef(t, k))*abs(v)**2 for (t, p), v in B.items()
                            if abs(t-k) <= 1) for k in range(1, 7)}
def amp(V, Ga, Gb, a, b):
    return [X[b].T@(Dq[f, d]@Ga@V[d, f]+V[f, d]@Gb@Dq[d, f])@X[a] for Dq in D]
I = np.eye(140)
def S_sum(V, Hd, a, b):   # explicit sum over the 140 states of 4f5d
    am = amp(V, -np.linalg.inv(Hd-E[a]*I), -np.linalg.inv(Hd-E[b]*I), a, b)
    return sum(np.sum(abs(z)**2) for z in am)
def S_form(W, Ed, a, b, ks=range(1, 7)):
    return sum(W[k]*(1/(Ed-E[a])+(-1)**k/(Ed-E[b]))**2*Usq(k, a, b) for k in ks)

rng = np.random.default_rng(1); Br = {}
for t in (1, 3, 5):
    Br[t, 0] = 1e3*rng.normal()
    for p in range(1, t+1):
        Br[t, p] = 1e3*(rng.normal()+1j*rng.normal()); Br[t, -p] = (-1)**p*np.conj(Br[t, p])
Vr, Wr = field(Br), Wk(Br); assert np.allclose(Vr, Vr.conj().T)
for a in idx:
    for b in idx:
        if a != b:
            assert np.isclose(S_sum(Vr, DELTA*I, a, b), S_form(Wr, DELTA, a, b), rtol=1e-8, atol=1e-13)
assert S_sum(Vr, DELTA*I, '3P0', '3P1') > 1e-9 > 1e6*S_form(Wr, DELTA, '3P0', '3P1', (2, 4, 6))

xa, xb, ep = sy.symbols('xa xb ep')   # xa, xb in units of Delta0
even = sy.series(((1/(1-ep*xa)+1/(1-ep*xb))/2)**2, ep, 0, 3).removeO()
odd = sy.series(((1/(1-ep*xa)-1/(1-ep*xb))/2)**2, ep, 0, 3).removeO()
assert sy.expand(even-(1+ep*(xa+xb)+ep**2*((xa+xb)**2/4+xa**2+xb**2))) == 0
assert sy.expand(odd-ep**2*(xa-xb)**2/4) == 0

B = {(3, -3): B33, (3, 3): -B33, (5, -3): B53, (5, 3): -B53}; V, W = field(B), Wk(B)
bands = ['3H6', '3F2', '3F3', '3F4', '1G4', '1D2', '3P0', '3P1', '1I6', '3P2']
Eb = np.array([E[b] for b in bands]); U = np.array([[Usq(k, '3H4', b) for k in (2, 4, 6)] for b in bands])
data = lambda Hd: np.array([S_sum(V, Hd, '3H4', b) for b in bands])
S, Sst = data(DELTA*I), data(DELTA*I+Hp)
def S_exact(Hd, eta):   # full 231 x 231 diagonalization with the field scaled by eta
    H = eta*V.copy(); H[f, f] += Hf; H[d, d] += Hd; c = np.linalg.eigh(H)[1]
    return np.array([sum(np.sum((c[:, idx[b]].T@Dq@c[:, idx['3H4']])**2) for Dq in D) for b in bands])/eta**2
errs = []
for Hd, ref in ((DELTA*I, S), (DELTA*I+Hp, Sst)):
    e1, e2 = [np.max(abs(S_exact(Hd, eta)/ref-1)) for eta in (0.01, 0.02)]
    assert e1 < 2e-3 and 3.5 < e2/e1 < 4.5; errs.append(e1)
h = 1e-3; slope_fd = (data(DELTA*I+h*Hp)-data(DELTA*I-h*Hp))/(2*h); slope = []
for b in bands:
    Db = DELTA-E[b]; A0 = amp(V, -I/DELTA, -I/Db, '3H4', b); A1 = amp(V, Hp/DELTA**2, Hp/Db**2, '3H4', b)
    slope.append(2*sum(np.sum(p*q) for p, q in zip(A0, A1)))
slope = np.array(slope); assert np.allclose(slope, slope_fd, rtol=1e-4, atol=1e-8)

def fit(y, F=np.ones(10), w=np.ones(10), sel=range(10), npar=3):
    s = list(sel); M = (U*(F*w)[:, None])[s]; om = np.linalg.lstsq(M, (y*w)[s], rcond=None)[0]
    return om, sqrt(np.sum((((U*F[:, None])@om-y)[s])**2)/(len(s)-npar))
Ffun = lambda u: (0.5*(1+1/(1-u*Eb)))**2      # u = 1/Delta
def freefit(y):
    g = np.linspace(0, 3.5e-5, 351); u0 = g[np.argmin([fit(y, Ffun(u))[1] for u in g])]
    u = minimize_scalar(lambda v: fit(y, Ffun(v))[1], bounds=(max(u0-1e-7, 0), u0+1e-7),
                        method='bounded', options={'xatol': 1e-12}).x
    return (u,)+fit(y, Ffun(u), npar=4)
Om = np.array([4*W[k]/DELTA**2 for k in (2, 4, 6)]); F = Ffun(1/DELTA)
Scommon = np.array([sum(np.sum(z**2) for z in amp(V, -I/DELTA, -I/DELTA, '3H4', b)) for b in bands])
assert np.allclose(fit(Scommon)[0], Om, rtol=1e-9) and fit(Scommon)[1] < 1e-10
Sodd = np.array([S_form(W, DELTA, '3H4', b, (1, 3, 5)) for b in bands])
Mb = np.linalg.pinv(U)@(U*F[:, None]); oddb = np.linalg.pinv(U)@Sodd
std = fit(S); assert np.allclose(std[0], Mb@Om+oddb)
assert Om[0] > 0 > std[0][0] and Mb[0, 1] < 0 and std[0][1] > Om[1]*F[1]
ir = fit(S, sel=range(5)); assert ir[0][0] > 0
E0 = 1e4; D0 = DELTA-E0; lin = fit(S, 1+(Eb-2*E0)/D0); assert lin[0][0] > 0 and lin[1] < std[1]
fr = freefit(S); assert abs(1/fr[0]/DELTA-1) < 0.15 and fr[1][0] > 0
ratio = lambda Dl: fit(data(Dl*I))[0][0]/(4*W[4]/Dl**2)
Dstar = brentq(ratio, 6e4, 1e6, xtol=1.0); assert abs(ratio(1e8)-W[2]/W[4]) < 1e-3

row = lambda v, p=3: ' '.join(f'{z:8.{p}f}' for z in v)
print('rough F2 F4 F6, zeta_f (cm^-1):', *Fff.values(), zf)
print('rough fd F2 F4 G1 G3 G5, zeta_d (cm^-1):', *Ffd.values(), *Gfd.values(), zd)
print(f'model R = {R} a0, B33 = {B33}, B53 = {B53}, Delta = {DELTA} cm^-1; a0^2 = {a0sq:.2f} e-20 cm^2')
for t in (1, 3, 5):
    print(f't={t} angular coefficient of W_k:', {k: coef(t, k) for k in range(max(1, t-1), t+2)})
print('Omega2/Omega4 for t=3 alone:', coef(3, 2)/coef(3, 4))
print('4W_k/Delta^2, k=1..6 (1e-20 cm^2):', row([4*W[k]/DELTA**2 for k in range(1, 7)]))
print('band  E(cm^-1)  U2^2  U4^2  U6^2  F_even  S_common  S_odd  S (1e-20 cm^2)')
for i, b in enumerate(bands):
    print(b, f'{Eb[i]:7.0f}', row(U[i], 4), row([F[i], Scommon[i], Sodd[i], S[i]], 4))
print(f"E(3H5), E(1S0) (cm^-1): {E['3H5']:.0f} {E['1S0']:.0f}")
print('bias matrix M rows (2,4,6), odd shift (1e-20 cm^2):')
for i in range(3): print('  ', row(Mb[i]), '|', f'{oddb[i]:8.4f}')
print(f'critical true Omega2 without odd terms: {-(Mb[0,1]*Om[1]+Mb[0,2]*Om[2])/Mb[0,0]:.3f} e-20 cm^2')
print('fits: Omega2 Omega4 Omega6 | rms (1e-20 cm^2)')
show = lambda n, r: print(f'{n:27s}', row(r[0]), f'| {r[1]:.4f}')
print(f"{'true (E0=0)':27s}", row(Om))
show('standard', std); show('standard, weight E', fit(S, w=Eb))
show('without 3P2', fit(S, sel=range(9))); show('infrared only (to 1G4)', ir)
show('linear, E0=0', fit(S, 1+Eb/DELTA)); print(f"{'true (E0=1e4)':27s}", row(Om*(DELTA/D0)**2))
show('linear, E0=1e4', lin); show('exact even factor', fit(S, F)); show('even factor, free Delta', fr[1:])
print(f'alpha(E0=0) = {0.5/DELTA:.3e} cm, alpha(E0=1e4) = {0.5/D0:.3e} cm, fitted Delta = {1/fr[0]:.0f} cm^-1')
print(f'standard Omega2 = {std[0][0]/a0sq:.3e} a0^2, true = {Om[0]/a0sq:.3e} a0^2')
print('Delta (1e4 cm^-1):     ', row([5, 6, 8, 10, 20], 0))
print('Omega2_fit/Omega4_true:', row([ratio(z*1e4) for z in (5, 6, 8, 10, 20)]))
print(f'true Omega2/Omega4 = {W[2]/W[4]:.4f}; sign change at Delta* = {Dstar:.0f} cm^-1')
print('S 3P0->3H4,3H5,3F3 (1e-20 cm^2):', row([S_sum(V, DELTA*I, '3P0', b) for b in ('3H4', '3H5', '3F3')], 5))
hp = np.linalg.eigvalsh(Hp)
print(f'structured 4f5d: {DELTA+hp[0]:.0f} to {DELTA+hp[-1]:.0f}, rms width {hp.std():.0f} cm^-1')
print('band  E/Delta  first-order dS/S from structure  S_structured (1e-20 cm^2)')
for i, b in enumerate(bands): print(b, row([Eb[i]/DELTA, slope[i]/S[i], Sst[i]], 4))
fs = freefit(Sst)
show('structured: standard', fit(Sst)); show('structured: even factor', fit(Sst, F))
show('structured: free Delta', fs[1:]); print(f'structured: fitted 1/Delta = {fs[0]:.3e} cm, model {1/DELTA:.3e} cm')
print(f'max rel. deviation from diagonalization at eta=0.01: {errs[0]:.1e}, {errs[1]:.1e}')
print('all tests passed')
```

Output:

```
rough F2 F4 F6, zeta_f (cm^-1): 69000.0 50000.0 33000.0 750.0
rough fd F2 F4 G1 G3 G5, zeta_d (cm^-1): 23000.0 11000.0 10000.0 8000.0 6000.0 1000.0
model R = 0.9 a0, B33 = 3000.0, B53 = 3000.0, Delta = 60000.0 cm^-1; a0^2 = 2800.29 e-20 cm^2
t=1 angular coefficient of W_k: {1: 2/7, 2: 6/35}
t=3 angular coefficient of W_k: {2: 16/1715, 3: 2/49, 4: 22/343}
t=5 angular coefficient of W_k: {4: 10/9317, 5: 10/847, 6: 650/9317}
Omega2/Omega4 for t=3 alone: 8/55
4W_k/Delta^2, k=1..6 (1e-20 cm^2):    0.000    0.423    1.852    2.958    0.536    3.165
band  E(cm^-1)  U2^2  U4^2  U6^2  F_even  S_common  S_odd  S (1e-20 cm^2)
3H6    4311   0.0001   0.0338   0.1389   1.0789   0.5396   0.0001   0.5823
3F2    4909   0.5091   0.4030   0.1172   1.0911   1.7785   0.0034   1.9438
3F3    6315   0.0652   0.3457   0.6972   1.1211   3.2570   0.0021   3.6535
3F4    6662   0.0202   0.0488   0.4839   1.1288   1.6844   0.0004   1.9017
1G4    9549   0.0010   0.0083   0.0335   1.1982   0.1311   0.0000   0.1571
1D2   16877   0.0034   0.0158   0.0502   1.4297   0.2071   0.0022   0.2983
3P0   21097   0.0000   0.1731   0.0000   1.6158   0.5122   0.0000   0.8276
3P1   21725   0.0000   0.1696   0.0000   1.6481   0.5018   0.0220   0.8490
1I6   20690   0.0100   0.0557   0.0257   1.5956   0.2504   0.0063   0.4058
3P2   22920   0.0001   0.0372   0.1371   1.7136   0.5441   0.0136   0.9459
E(3H5), E(1S0) (cm^-1): 2113 47991
bias matrix M rows (2,4,6), odd shift (1e-20 cm^2):
      1.088   -0.307   -0.011 |  -0.0312
      0.003    1.505   -0.004 |   0.0497
      0.001   -0.111    1.141 |  -0.0107
critical true Omega2 without odd terms: 0.867 e-20 cm^2
fits: Omega2 Omega4 Omega6 | rms (1e-20 cm^2)
true (E0=0)                    0.423    2.958    3.165
standard                      -0.514    4.491    3.271 | 0.1529
standard, weight E            -1.111    4.855    3.767 | 0.2517
without 3P2                   -0.502    4.513    3.201 | 0.0928
infrared only (to 1G4)         0.406    3.273    3.576 | 0.0192
linear, E0=0                   0.035    3.495    3.105 | 0.0787
true (E0=1e4)                  0.609    4.260    4.557
linear, E0=1e4                 0.599    4.733    4.851 | 0.0241
exact even factor              0.402    2.994    3.159 | 0.0081
even factor, free Delta        0.428    2.953    3.156 | 0.0062
alpha(E0=0) = 8.333e-06 cm, alpha(E0=1e4) = 1.000e-05 cm, fitted Delta = 58670 cm^-1
standard Omega2 = -1.837e-04 a0^2, true = 1.511e-04 a0^2
Delta (1e4 cm^-1):             5        6        8       10       20
Omega2_fit/Omega4_true:   -0.318   -0.174   -0.049    0.006    0.087
true Omega2/Omega4 = 0.1431; sign change at Delta* = 97129 cm^-1
S 3P0->3H4,3H5,3F3 (1e-20 cm^2):  0.82760  0.01212  0.01181
structured 4f5d: 54096 to 70080, rms width 3889 cm^-1
band  E/Delta  first-order dS/S from structure  S_structured (1e-20 cm^2)
3H6   0.0718   0.0598   0.6206
3F2   0.0818   0.0879   2.1361
3F3   0.1053   0.0900   4.0200
3F4   0.1110   0.1057   2.1285
1G4   0.1591  -0.0794   0.1442
1D2   0.2813   0.1047   0.3375
3P0   0.3516   0.1219   0.9440
3P1   0.3621   0.0986   0.9484
1I6   0.3448   0.1829   0.5144
3P2   0.3820   0.0637   1.0232
structured: standard          -0.639    5.030    3.590 | 0.1779
structured: even factor        0.383    3.366    3.469 | 0.0341
structured: free Delta         0.427    3.300    3.464 | 0.0355
structured: fitted 1/Delta = 1.721e-05 cm, model 1.667e-05 cm
max rel. deviation from diagonalization at eta=0.01: 8.3e-07, 1.0e-06
all tests passed
```
